Energetic and dynamical stability of the two-mode pairing Hamiltonian

1. Premises and conventions

Two bosonic modes have annihilation operators a and b, with [a, a†] = [b, b†] = 1. Operators of different modes commute. We set ħ = 1, so that energies are angular frequencies. The Hamiltonian is

  H = ω₁ a†a + ω₂ b†b + g(ab + a†b†).   (1)

The parameters ω₁, ω₂ and g are real and independent of time, and each may have either sign. Taking g real loses nothing, because a phase of the coupling can be absorbed into a. The system is closed. Operator identities are applied to states in which all moments of a†a and b†b are finite, which include number states and coherent states. Matrices are written row by row, as [[first row], [second row]].

Define the half sum, the half difference and the number difference

  Σ = (ω₁ + ω₂)/2,   Δ = (ω₁ − ω₂)/2,   Q = a†a − b†b.   (2)

In these terms

  H = Σ(a†a + b†b + 1) + g(ab + a†b†) + ΔQ − Σ.   (3)

The coupling creates or removes one quantum in each mode, so Q commutes with H. With a = (X₁ + iP₁)/√2 and b = (X₂ + iP₂)/√2, the Hamiltonian is that of a two-dimensional oscillator with the coupling g(X₁X₂ − P₁P₂).

We use two definitions of stability.

• H is dynamically stable if the Heisenberg operators a(t) and b(t) are linear combinations of the initial operators and their adjoints, with coefficients that stay bounded for all times.

• H is energetically stable if every coherent state other than the vacuum of a and b has a higher mean energy than that vacuum, whose mean energy is zero.

2. Equations of motion and dynamical stability

The Heisenberg equation for an operator A is i dA/dt = [A, H]. The commutation rules give

  [a, H] = ω₁ a + g b†,
  [b†, H] = −g a − ω₂ b†.

The column ψ with components a and b† therefore obeys a closed linear equation,

  i dψ/dt = Mψ,   M = [[ω₁, g], [−g, −ω₂]].   (4)

The matrix M is not Hermitian for g ≠ 0, but it is the product of two Hermitian matrices:

  M = ηh,   η = [[1, 0], [0, −1]],   h = [[ω₁, g], [g, ω₂]].   (5)

The entries of η are the commutators [a, a†] = 1 and [b†, b] = −1.

To solve (4), write M = Δ·1 + K, where 1 is the unit matrix and K = [[Σ, g], [−g, −Σ]]. In the square of K the off-diagonal entries Σg − gΣ cancel, leaving

  K² = W²·1,   W² = Σ² − g².   (6)

We take W > 0 when W² > 0, and W = iγ with γ = √(g² − Σ²) > 0 when W² < 0. Since K has zero trace, its eigenvalues are +W and −W, and those of M are

  λ± = Δ ± W.   (7)

An eigenvector of M evolves as exp(−iλt), so a positive imaginary part of λ means growth. These λ are frequencies of the motion. They need not be real, although the energies of the Hermitian operator H are.

The solution of (4) is ψ(t) = U(t)ψ(0) with U(t) = exp(−iMt). By (6), the even powers in the series of exp(−iKt) sum to a cosine and the odd powers to a sine:

  U(t) = exp(−iΔt) [cos(Wt)·1 − iK sin(Wt)/W].   (8)

The prefactor has modulus one, and there are three cases.

• For |g| < |Σ|, W is real and positive, and U(t) is bounded.

• For |g| = |Σ|, K² = 0 and the series stops: U(t) = exp(−iΔt)(1 − iKt). This grows linearly unless K = 0, that is, unless g = Σ = 0.

• For |g| > |Σ|, cos(Wt) becomes cosh(γt) and sin(Wt)/W becomes sinh(γt)/γ. Then U(t) grows exponentially at the rate γ.

Thus for g ≠ 0 the Hamiltonian is dynamically stable if and only if |g| < |ω₁ + ω₂|/2. For g = 0 it is dynamically stable at any ω₁ and ω₂.

The three cases show up in the number of pairs created from the vacuum of a and b. In a(t) = U₁₁ a + U₁₂ b†, the first term annihilates the vacuum and the second gives a state of squared norm |U₁₂|². Hence the mean of a†(t)a(t) is n(t) = |U₁₂|². The mean of b†(t)b(t) is the same, because Q is conserved and starts at zero. From (8),

  n(t) = (g²/W²) sin²(Wt)   for |g| < |Σ|,
  n(t) = g²t²   for |g| = |Σ|,   (9)
  n(t) = (g²/γ²) sinh²(γt)   for |g| > |Σ|.

None of these expressions contains Δ.

3. Normal modes and energy levels

Let |g| < |Σ|, and let s = ±1 be the sign of Σ. For real r define the unitary operator T = exp[r(ab − a†b†)] and the new annihilation operators α = TaT† and β = TbT†. The commutator of ab − a†b† with a is b†, and its commutator with b† is a. Therefore dα/dr = β† and dβ†/dr = α. With α = a and β = b at r = 0, the solution and its inverse are

  α = u a + v b†,   β = u b + v a†,
  a = u α − v β†,   b = u β − v α†,   (10)

where u = cosh r and v = sinh r. Since T is unitary, α and β obey the same commutation rules as a and b.

Insert (10) into the three operators in (3), and use u² + v² = cosh 2r, 2uv = sinh 2r and u² − v² = 1:

  a†a + b†b + 1 = (α†α + β†β + 1) cosh 2r − (αβ + α†β†) sinh 2r,
  ab + a†b† = (αβ + α†β†) cosh 2r − (α†α + β†β + 1) sinh 2r,
  Q = α†α − β†β.

The coefficient of αβ + α†β† in H is then g cosh 2r − Σ sinh 2r. It vanishes for tanh 2r = g/Σ, which has a real solution because |g| < |Σ|. Since cosh 2r is positive,

  cosh 2r = |Σ|/W,   sinh 2r = sg/W.   (11)

The coefficient of α†α + β†β + 1 becomes Σ cosh 2r − g sinh 2r = s(Σ² − g²)/W = sW. The Hamiltonian is now diagonal:

  H = Ω₁ α†α + Ω₂ β†β + sW − Σ,   (12)

  Ω₁ = sW + Δ,   Ω₂ = sW − Δ.   (13)

For ω₁ + ω₂ > 0 the mode frequencies are W ± (ω₁ − ω₂)/2. For ω₁ + ω₂ < 0, W is replaced by −W. With this sign, Ω₁ tends to ω₁ and Ω₂ tends to ω₂ as g tends to zero, in both cases.

Applying T to the number states of a and b gives the number states of α and β. These form a complete orthonormal set, again because T is unitary. All energy levels are therefore given by

  E(n₁, n₂) = Ω₁n₁ + Ω₂n₂ + sW − Σ,   n₁, n₂ = 0, 1, 2, …   (14)

The sign of a mode frequency matters here: adding a quantum to a mode of negative frequency lowers the energy.

4. Energetic stability and the lower bound

In this section the parameters are unrestricted again. Take a coherent state in which a and b have the eigenvalues z₁ and z₂, and form the column x = (z₁, z₂*). Since (1) is normally ordered, its mean is found by replacing the operators with these numbers:

  ⟨H⟩ = ω₁|z₁|² + ω₂|z₂|² + g(z₁z₂ + z₁*z₂*) = x†hx.   (15)

Energetic stability thus means that h is positive definite. The eigenvalues of h are μ± = Σ ± √(Δ² + g²), and its determinant is ω₁ω₂ − g². The condition μ₋ > 0 can be written in two equivalent ways, the second by Sylvester's criterion:

  Σ > √(Δ² + g²),   or   ω₁ > 0, ω₂ > 0 and g² < ω₁ω₂.   (16)

The same matrix decides whether H is bounded below. If μ₋ < 0, choose x along the corresponding eigenvector. Then ⟨H⟩ = μ₋ x†x, which falls without limit as the amplitude grows.

For the converse, use bb† = b†b + 1 to write H = ψ†hψ − ω₂, where ψ† is the row (a†, b). Let e± be real orthonormal eigenvectors of h, and define the operators A± = e±·ψ. Then

  H = μ₊ A₊†A₊ + μ₋ A₋†A₋ − ω₂.   (17)

An operator of the form A†A has a non-negative mean, so μ₋ ≥ 0 implies ⟨H⟩ ≥ −ω₂ in every state. Hence H is bounded below if and only if ω₁ ≥ 0, ω₂ ≥ 0 and g² ≤ ω₁ω₂.

The first form of (16) implies Σ > |g|, so energetic stability implies dynamical stability. To see why the converse fails, multiply the two frequencies (13):

  Ω₁Ω₂ = W² − Δ² = ω₁ω₂ − g².   (18)

Their sum is 2sW. Away from the line g² = ω₁ω₂, the region |g| < |Σ| therefore has three parts.

• If g² < ω₁ω₂ and Σ > 0, both frequencies are positive. By (14) there is a unique ground state, of energy W − Σ, with a gap W − |Δ| above it.

• If g² > ω₁ω₂, the frequencies have opposite signs. The levels extend without limit in both directions, although the motion is bounded.

• If g² < ω₁ω₂ and Σ < 0, both frequencies are negative. The levels are bounded above and not below.

On the boundary μ₋ = 0, H is bounded below without being energetically stable. If Δ ≠ 0 there, then W = |Δ|, one mode frequency is zero and the lowest level is infinitely degenerate. If Δ = 0 and g ≠ 0, then W = 0 and the pair number grows as g²t². A lower bound alone therefore does not guarantee bounded motion.

5. Krein signature

For two columns x and y, the number y†ηx is called their Krein product, and x†ηx is the Krein norm of x. This norm can be positive, negative or zero. An eigenvector with zero Krein norm is called neutral. For any other eigenvector of M, we define the Krein signature σ as the sign of x†ηx.

Equation (5) gives ηM = h = M†η. Let Mx = λx and My = λ′y. Evaluating y†hx once with h = ηM and once with h = M†η gives λ y†ηx = λ′* y†ηx, or

  (λ − λ′*) y†ηx = 0.   (19)

Setting y = x shows that an eigenvector with a non-real eigenvalue is neutral. Equivalently, an eigenvector with a signature has a real eigenvalue. The first of the two evaluations also gives x†hx = λ x†ηx. By (15), the energy of a mode with real λ ≠ 0 then has the sign of σλ. Two modes at the same nonzero λ have opposite signatures precisely when their energies have opposite signs.

For |g| < |Σ| the eigenvectors can be read from (10), which says that ψ = x₁α + x₂β† with x₁ = (u, −v) and x₂ = (−v, u). By (12), α evolves as exp(−iΩ₁t) and β† as exp(+iΩ₂t). Hence

  Mx₁ = Ω₁x₁,   x₁†ηx₁ = +1,
  Mx₂ = −Ω₂x₂,   x₂†ηx₂ = −1.   (20)

The two eigenvalues of M have opposite signatures and are a distance 2W apart. Both vectors have the squared Euclidean length cosh 2r. By (11), their Krein norms after scaling to unit length are +W/|Σ| and −W/|Σ|.

6. The Krein collision

Vary the parameters continuously from a point with W² > 0 to a point with W² < 0. The path must pass through W² = 0, where the two eigenvalues in (20) meet at λ = Δ. Such a meeting of eigenvalues with opposite signatures is called a Krein collision. By (7), the eigenvalues cannot leave the real axis in any other way.

If g ≠ 0 at the collision, the scaled Krein norms ±W/|Σ| tend to zero. The matrix K is then nonzero with K² = 0, so M is a Jordan block. Its single eigenvector is (g, −Σ), with Krein norm g² − Σ² = 0. This is the case of linear growth in Section 2. Beyond the collision the eigenvalues are Δ ± iγ and the eigenvectors are (g, −Σ ± iγ). Their Krein norm is g² − Σ² − γ² = 0, as (19) requires.

If g = 0 at the collision, then Σ = 0 and M = Δ·1. The eigenvectors (1, 0) and (0, 1) keep their opposite signatures and share one eigenvalue. Switching on any g ≠ 0 at Σ = 0 gives growth at the rate γ = |g|.

The role of the signatures can be isolated. Take two modes with real eigenvalues λ₁ and λ₂ and signatures σ₁ and σ₂, and couple them with a real strength ε. In place of (5), the metric is [[σ₁, 0], [0, σ₂]] and the energy matrix is [[σ₁λ₁, ε], [ε, σ₂λ₂]]. Their product is [[λ₁, σ₁ε], [σ₂ε, λ₂]], with the eigenvalues

  λ = (λ₁ + λ₂)/2 ± √[(λ₁ − λ₂)²/4 + σ₁σ₂ε²].   (21)

For equal signatures the radicand is a sum of squares, so the eigenvalues repel and stay real at any coupling. For opposite signatures they attract, meet at |ε| = |λ₁ − λ₂|/2 and become complex beyond that value. The pairing problem is the second case, with λ₁ = ω₁, λ₂ = −ω₂ and ε = g.

The full motion also contains the column (b, a†). It obeys (4) with ω₁ and ω₂ interchanged, and so forms a second block that is not coupled to the first. Its eigenvalues are Ω₂, with positive signature, and −Ω₁, with negative signature. The four eigenvalues ±Ω₁ and ±Ω₂ can coincide in three ways.

• Ω₁ = Ω₂ occurs at Δ = 0. The eigenvalues that meet have equal signatures. If W² > 0 there, they stay real nearby.

• Ω₁ = −Ω₁ or Ω₂ = −Ω₂ occurs at g² = ω₁ω₂, by (18). The eigenvalues that meet at zero have opposite signatures but belong to different blocks. For Δ ≠ 0 we have W² = Δ² > 0, so they cross and stay real.

• Ω₁ = −Ω₂ occurs at W = 0. The eigenvalues have opposite signatures and belong to the same block. They become complex when W² turns negative.

A collision of opposite signatures is thus necessary for complex frequencies to appear. The second case shows that it is not sufficient.

7. The two thresholds

For ω₁ > 0 and ω₂ > 0, the results can be ordered by the strength of the coupling.

• |g| < √(ω₁ω₂): H is energetically and dynamically stable.

• √(ω₁ω₂) < |g| < (ω₁ + ω₂)/2: H is dynamically stable but has no lower bound, and one mode frequency is negative.

• |g| > (ω₁ + ω₂)/2: H has no lower bound, and the eigenvalues Δ ± iγ give exponential growth.

Since Σ² − ω₁ω₂ = Δ², the middle range exists if and only if ω₁ ≠ ω₂.

Conservation of Q explains how the motion stays bounded in that range. For Σ > |g|, (14) reads E = ΔQ + W(n₁ + n₂ + 1) − Σ, with Q = n₁ − n₂. Because n₁ + n₂ ≥ |Q|, each sector of fixed Q has a lowest level, ΔQ + W(|Q| + 1) − Σ. For |Δ| > W these levels fall without limit from one sector to the next, but H does not connect different sectors.

A further coupling can expose the negative frequency. Suppose that Ω₂ < 0, and add a third mode d of frequency ν > 0, coupled through ε(βd + β†d†). By (12), the modes β and d have a Hamiltonian of the form (1). At ν = −Ω₂ their half sum vanishes, and any ε ≠ 0 produces growth at the rate |ε|. If instead Ω₁ and Ω₂ are both positive, (16) shows that the same coupling preserves stability for every ν > 0, as long as ε² < Ω₂ν.

8. Illustration: pair creation in a model spin-1 condensate

The model consists of N bosons of spin 1 that share one fixed spatial orbital. The operators a, a₀ and b annihilate an atom with magnetic quantum number m = +1, 0 and −1, and the occupations are N₊, N₀ and N₋. With F the total spin, the model Hamiltonian is

  H_N = (c/2N)(F² − 2N) + pF_z + q(N₊ + N₋).   (22)

Here c is the strength of the spin-dependent interaction, and p and q are the linear and quadratic Zeeman shifts. The spin components are F_z = N₊ − N₋ = Q, F₊ = √2(a†a₀ + a₀†b) and F₋ = F₊†. Multiplying out, with the pair operator C = a†b†a₀² + a₀†²ab, gives

  F₊F₋/2 = N₊(N₀ + 1) + N₀(N₋ + 1) + C,
  F₋F₊/2 = N₋(N₀ + 1) + N₀(N₊ + 1) + C.

Adding these two lines to F_z² and using N = N₊ + N₀ + N₋ yields

  F² − 2N = Q² + (2N₀ − 1)(N₊ + N₋) + 2C.   (23)

The operator C converts two m = 0 atoms into a pair with m = +1 and m = −1, and back.

We take the limit N → ∞ at fixed c, p, q, N₊ and N₋, and all results below refer to this limit. Then Q²/N tends to 0 and (2N₀ − 1)/2N tends to 1. The matrix element of a₀²/N, which is √(N₀(N₀ − 1))/N, also tends to 1. The matrix elements of (22) become those of (1), with

  ω₁ = q + c + p,   ω₂ = q + c − p,   g = c.   (24)

It follows that Σ = q + c, Δ = p and

  W² = q(q + 2c).   (25)

The frequencies are complex for q strictly between 0 and −2c, whatever the value of p. The growth rate obeys γ² = c² − (q + c)², so it has its maximum |c| at q = −c. By (16), energetic stability requires q > −c + √(c² + p²).

For the numbers we assume the model parameters c/2π = −10 Hz and p/2π = 20 Hz. The values that follow belong to this model and not to a particular atomic species. As q is lowered, energetic stability is lost at q/2π = 32.4 Hz, and the Krein collision follows at q/2π = 20 Hz. We evaluate (9), (13) and (25) at five settings of q, with all atoms initially in m = 0.

(a) At q/2π = 50 Hz, W/2π = 38.7 Hz. The mode frequencies are Ω₁/2π = 58.7 Hz and Ω₂/2π = 18.7 Hz. Both are positive, so the system is stable in both senses. The mean pair number oscillates between zero and 0.0667.

(b) At q/2π = 25 Hz, between the two thresholds, W/2π = 11.2 Hz. Now Ω₁/2π = 31.2 Hz and Ω₂/2π = −8.82 Hz. Each β quantum lowers the energy and changes F_z by −1, so H has no lower bound. Yet F_z is conserved, and the mean pair number does not exceed 0.800.

(c) At q/2π = 20 Hz the eigenvalues Ω₁ and −Ω₂, of opposite signatures, collide at λ/2π = 20 Hz. The mean pair number grows as c²t² and reaches 9.87 after 50 ms.

(d) At q/2π = 10 Hz the growth rate has its maximum, γ = 62.8 s⁻¹. The mean pair number is sinh²(γt) and reaches 133 after the same 50 ms.

(e) At q/2π = −20 Hz, past a second collision at q = 0, the eigenvalues are real again and s = −1. The mode frequencies are Ω₁/2π = −8.28 Hz and Ω₂/2π = −48.3 Hz. Both are negative, so every added quantum lowers the energy, while the mean pair number does not exceed 0.125.